# Airy matching and the tunnelling prefactor of an abrupt triangular barrier: test program

```python
# Result under test: an electron of energy E meets U = 0 (x<0), U = V - F x (x>0),
# with one mass m everywhere. For weak force F the current transmission is
#     T = 4 sqrt(E (V-E)) / V * exp(-S),  S = 4 sqrt(2m) (V-E)^1.5 / (3 hbar F),
# the limit of an exact Airy-function formula.
# Units: energies in eV, lengths in nm, F in eV/nm (1 MV/cm = 0.1 eV/nm),
# masses in free-electron masses. k, kappa: wave number and decay constant.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import airy, airye

C0 = 2 * const.m_e * const.e / const.hbar**2 * 1e-18   # 2 m0/hbar^2, 1/(eV nm^2)


def action(E, V, F, m):
    """WKB exponent S of the triangular barrier."""
    return 4 * np.sqrt(C0 * m) * (V - E)**1.5 / (3 * F)


def airy_ratio(E, V, F, m, m_emit=None):
    """Exact T * exp(S) from Airy matching, scaled to avoid overflow."""
    m_emit = m if m_emit is None else m_emit
    alpha = (C0 * m * F)**(1 / 3)
    z = alpha * (V - E) / F
    beta = (alpha / m) / (np.sqrt(C0 * m_emit * E) / m_emit)
    ai, aip, bi, bip = airye(z)
    small = np.exp(-4 * z**1.5 / 3)
    denominator = (bi**2 + beta**2 * bip**2
                   + small**2 * (ai**2 + beta**2 * aip**2)
                   + 2 * beta / np.pi * small)
    return 4 * beta / np.pi / denominator


def airy_T(E, V, F, m, m_emit=None):
    return airy_ratio(E, V, F, m, m_emit) * np.exp(-action(E, V, F, m))


def weak_prefactor(E, V):
    return 4 * np.sqrt(E * (V - E)) / V


def ode_T(E, V, F, m, m_emit=None, ramp=0.0, gap=None):
    """T by direct integration of the Schroedinger equation from right to left.
    ramp: width over which the entrance step rises linearly.
    gap: position of a far electrode of the same metal (None: no electrode)."""
    m_emit = m if m_emit is None else m_emit
    c = C0 * m

    def potential(x):
        return V - F * (x - ramp) if x >= ramp else V * x / ramp

    def rhs(x, y):
        return [y[1], c * (potential(x) - E) * y[0]]

    if gap is None:
        end = ramp + (V - E) / F + 60 / (c * F)**(1 / 3)
        q = np.sqrt(c * (E - potential(end)))
        log_slope = 1j * q - c * F / (4 * q**2)
    else:
        end = gap
        log_slope = 1j * np.sqrt(c * (E + F * gap))
    y = np.array([1.0 + 0j, log_slope])
    flux = log_slope.imag / m
    pieces = [(end, ramp)] + ([(ramp, 0.0)] if ramp > 0 else [])
    for piece in pieces:
        sol = solve_ivp(rhs, piece, y, method="DOP853", rtol=1e-10, atol=1e-12)
        assert sol.success
        y = sol.y[:, -1]
    k = np.sqrt(C0 * m_emit * E)
    incident = (y[0] + y[1] * (m_emit / m) / (1j * k)) / 2
    return flux / (k / m_emit * abs(incident)**2)


# ---- example parameters (rough typical values) ----
E, phi, m, field, gap = 7.0, 3.0, 0.5, 5.0, 20.0
V, F = E + phi, 0.1 * field
k, kappa = np.sqrt(C0 * m * E), np.sqrt(C0 * m * phi)
alpha = (C0 * m * F)**(1 / 3)
S = action(E, V, F, m)
T_exact, T_wkb = airy_T(E, V, F, m), np.exp(-S)
pref = weak_prefactor(E, V)

# ---- exact Airy formula against direct integration ----
worst = 0.0
for case in [(7, 10, 0.5, 0.5, 0.5), (5, 10, 2.0, 0.5, 0.5), (1, 3, 0.3, 1.0, 1.0),
             (9.5, 10, 0.5, 0.5, 0.5), (7, 10, 0.5, 0.5, 1.0)]:
    worst = max(worst, abs(ode_T(*case) / airy_T(*case) - 1))
assert worst < 1e-5, worst

# ---- reflected plus transmitted current, where T is not small ----
E_hi = 9.5
ai, aip, bi, bip = airy(alpha * (V - E_hi) / F)
w, wp = bi + 1j * ai, bip + 1j * aip
amp = 2 / (w + 1j * alpha / np.sqrt(C0 * m * E_hi) * wp)
R_hi, T_hi = abs(amp * w - 1)**2, airy_T(E_hi, V, F, m)
assert abs(R_hi + T_hi - 1) < 1e-10

# ---- weak-field limit and its first correction, at S = 2000 ----
for e in (0.1, 0.5, 0.7, 0.9):
    F_weak = action(e, 1.0, 1.0, m) / 2000
    excess = airy_ratio(e, 1.0, F_weak, m) / weak_prefactor(e, 1.0) - 1
    assert abs(excess) < 1e-3
    assert abs(excess * 2000 - (7 - 12 * e) / 18) < 2e-3
E_unit = V * (2 - np.sqrt(3)) / 4
assert abs(airy_ratio(E_unit, V, F, m) - 1) < 0.01

# ---- origin of the prefactor: soften the entrance step ----
ramp_ratio = {}
for width in (0.005, 0.3, 10.0):
    rise = quad(lambda x: 2 * np.sqrt(C0 * m * max(V * x / width - E, 0)),
                E * width / V, width)[0]
    ramp_ratio[width] = ode_T(E, V, F, m, ramp=width) * np.exp(S + rise)
assert abs(ramp_ratio[0.005] / pref - 1) < 0.03
assert abs(ramp_ratio[10.0] - 1) < 0.02

# ---- neglected effects ----
# emitter mass m0: velocities replace wave numbers in the prefactor
v_in, v_bar = np.sqrt(E / 1.0), np.sqrt(phi / m)
pref_mass = 4 * v_in * v_bar / (v_in**2 + v_bar**2)
ratio_mass = airy_ratio(E, V, F, m, 1.0)
assert abs(ratio_mass / pref_mass - 1) < 0.01

# coherent reflection at the far electrode, scanned over more than one period
scan = [ode_T(E, V, F, m, gap=d) / T_exact for d in np.linspace(19.8, 20.2, 25)]
speed_ratio = np.sqrt((F * gap - phi) / (E + F * gap))
assert abs(min(scan) / speed_ratio - 1) < 0.05
assert abs(max(scan) * speed_ratio - 1) < 0.05

# image force, exponent only
eps_opt = 2.0
a_img = const.e / (16 * np.pi * const.epsilon_0 * eps_opt) * 1e9   # eV nm
root = np.sqrt(phi**2 - 4 * F * a_img)
S_img = quad(lambda x: 2 * np.sqrt(C0 * m * max(phi - F * x - a_img / x, 0)),
             (phi - root) / (2 * F), (phi + root) / (2 * F))[0]

# two-band dispersion in the gap, exponent only
band_gap = 8.0
S_two = quad(lambda u: 2 / F * np.sqrt(C0 * m * u * (1 - u / band_gap)), 0, phi)[0]

# thermal supply of electrons
temp = 378.0
kT = const.k * temp / const.e
grid_cold = np.linspace(E - 3, E, 6001)
grid_hot = np.linspace(E - 3, V - 1e-6, 12001)
cold = trapezoid((E - grid_cold) * airy_T(grid_cold, V, F, m), grid_cold)
hot = trapezoid(kT * np.logaddexp(0, (E - grid_hot) / kT)
                * airy_T(grid_hot, V, F, m), grid_hot)
assert kT**2 * np.exp(-phi / kT) < 1e-3 * hot   # flow over the top is negligible

# elastic trap that divides the action equally
exit_x = phi / F


def action_to(x):
    return quad(lambda s: 2 * np.sqrt(C0 * m * max(phi - F * s, 0)), 0, x)[0]


assert abs(action_to(exit_x) / S - 1) < 1e-6
trap_x = brentq(lambda x: action_to(x) - S / 2, 0, exit_x)

# ---- output ----
print(f"Energy E = {E:.1f} eV, step V = {V:.1f} eV, barrier V-E = {phi:.1f} eV")
print(f"Mass = {m:.2f} m0, field = {field:.1f} MV/cm, F = {F:.2f} eV/nm")
print(f"2 m0/hbar^2 = {C0:.4f} 1/(eV nm^2)")
print(f"k = {k:.4f} 1/nm, kappa = {kappa:.4f} 1/nm")
print(f"1/k = {1/k:.4f} nm, 1/kappa = {1/kappa:.4f} nm")
print(f"alpha = {alpha:.4f} 1/nm, beta = alpha/k = {alpha/k:.5f}")
print(f"z0 = {alpha*phi/F:.4f}, exit point = {exit_x:.2f} nm")
print(f"WKB exponent S = {S:.4f}")
print(f"exp(-S) = {T_wkb:.4e}")
print(f"Prefactor 4 sqrt(E(V-E))/V = {pref:.4f}")
print(f"Prefactor times exp(-S) = {pref*T_wkb:.4e}")
print(f"Exact Airy T = {T_exact:.4e}, T/exp(-S) = {T_exact/T_wkb:.4f}")
corr = (7 - 12 * E / V) / (18 * S)
print(f"First correction: predicted {corr:.3e}, "
      f"found {T_exact/(pref*T_wkb)-1:.3e}")
F_read = field * S / (-np.log(T_exact))
print(f"Field read from exact T with exp(-S) alone = {F_read:.3f} MV/cm")
print(f"Largest relative gap, Airy formula vs integration = {worst:.1e}")
print(f"At E = {E_hi} eV: R = {R_hi:.5f}, T = {T_hi:.5f}, sum = {R_hi+T_hi:.8f}")
print("Field table at E = 7 eV: field (MV/cm), S, exact T, T/exp(-S)")
for f in (2.0, 5.0, 8.0):
    print(f"  {f:4.1f}  {action(E, V, 0.1*f, m):8.3f}  "
          f"{airy_T(E, V, 0.1*f, m):.3e}  {airy_ratio(E, V, 0.1*f, m):.4f}")
print("Energy table at 5 MV/cm: E (eV), S, exact T/exp(-S), prefactor")
for e in (0.1, E_unit, 5.0, 7.0, V - E_unit, 9.9):
    print(f"  {e:6.3f}  {action(e, V, F, m):8.3f}  "
          f"{airy_ratio(e, V, F, m):.4f}  {weak_prefactor(e, V):.4f}")
print("Softened entrance: ramp width (nm), T/exp(-full action)")
for width, value in ramp_ratio.items():
    print(f"  {width:6.3f}  {value:.4f}")
print("Neglected effects at 5 MV/cm:")
print(f"Emitter mass 1 m0: prefactor {pref_mass:.4f}, exact ratio {ratio_mass:.4f}")
print(f"Far electrode near {gap:.0f} nm: T changes by factors "
      f"{min(scan):.3f} to {max(scan):.3f}")
print(f"Least field for exit inside the gap = {10*phi/gap:.2f} MV/cm")
print(f"Image force (permittivity {eps_opt:.1f}): exponent {S_img:.3f}, "
      f"factor {np.exp(S-S_img):.1f}")
print(f"Two-band dispersion (gap {band_gap:.1f} eV): exponent {S_two:.3f}, "
      f"factor {np.exp(S-S_two):.0f}")
print(f"Thermal supply at {temp:.0f} K (kT = {kT:.5f} eV): current factor {hot/cold:.2f}")
print(f"Trap at {trap_x:.3f} nm: exponent {S/2:.3f}, exponential factor {np.exp(S/2):.2e}")
print("verified")
```

Output:

```
Energy E = 7.0 eV, step V = 10.0 eV, barrier V-E = 3.0 eV
Mass = 0.50 m0, field = 5.0 MV/cm, F = 0.50 eV/nm
2 m0/hbar^2 = 26.2468 1/(eV nm^2)
k = 9.5846 1/nm, kappa = 6.2746 1/nm
1/k = 0.1043 nm, 1/kappa = 0.1594 nm
alpha = 1.8721 1/nm, beta = alpha/k = 0.19533
z0 = 11.2329, exit point = 6.00 nm
WKB exponent S = 50.1966
exp(-S) = 1.5845e-22
Prefactor 4 sqrt(E(V-E))/V = 1.8330
Prefactor times exp(-S) = 2.9045e-22
Exact Airy T = 2.8999e-22, T/exp(-S) = 1.8301
First correction: predicted -1.549e-03, found -1.600e-03
Field read from exact T with exp(-S) alone = 5.061 MV/cm
Largest relative gap, Airy formula vs integration = 5.1e-07
At E = 9.5 eV: R = 0.97458, T = 0.02542, sum = 1.00000000
Field table at E = 7 eV: field (MV/cm), S, exact T, T/exp(-S)
   2.0   125.491  5.790e-55  1.8319
   5.0    50.197  2.900e-22  1.8301
   8.0    31.373  4.335e-14  1.8282
Energy table at 5 MV/cm: E (eV), S, exact T/exp(-S), prefactor
   0.100   300.916  0.3985  0.3980
   0.670   275.311  1.0013  1.0000
   5.000   108.006  2.0010  2.0000
   7.000    50.197  1.8301  1.8330
   9.330     5.296  0.9400  1.0000
   9.900     0.305  0.3534  0.3980
Softened entrance: ramp width (nm), T/exp(-full action)
   0.005  1.7963
   0.300  0.9878
  10.000  1.0038
Neglected effects at 5 MV/cm:
Emitter mass 1 m0: prefactor 1.9941, exact ratio 1.9952
Far electrode near 20 nm: T changes by factors 0.642 to 1.546
Least field for exit inside the gap = 1.50 MV/cm
Image force (permittivity 2.0): exponent 47.036, factor 23.6
Two-band dispersion (gap 8.0 eV): exponent 44.102, factor 443
Thermal supply at 378 K (kT = 0.03257 eV): current factor 4.36
Trap at 2.220 nm: exponent 25.098, exponential factor 7.94e+10
verified
```
